**Supercells with the largest shortest image distance in a tetragonal crystal**

The program lists all Hermite normal forms H of determinant N and selects the supercell whose shortest lattice vector d is longest; the primitive edges are a, a, c and the supercell volume is V. It asserts that the forms match all sublattices found by brute force for N = 2, 3 and 4, and that shortest vectors agree with a separate coefficient search for every form at N = 12 and for the two selected cells at N = 24. Over several values of c/a it asserts that nondiagonal cells win at N = 2 exactly when c > a/2, and that checkerboards of p × p × q blocks with 1/2 < qc/(pa) < √2 beat all diagonal cells of the same size. For rutile TiO₂ with rough lattice parameters and N = 24 (144 atoms), the output shows d = 1.287 nm against 0.920 nm for the best diagonal cell. A distance of 1.2 nm needs 144 atoms instead of 216. The Ewald potential is asserted against a direct rock-salt sum, and the output shows that the charged-defect image energy is slightly larger in magnitude in the selected cell, so its correction is still needed. In an exponential model the summed overlap with the images falls by a factor of 1.6.

## Verification by program

```python
"""Supercells that keep periodic images of a defect as far apart as possible.

Result under test: upper-triangular Hermite normal forms H with det H = N list
each superlattice of index N once; the one with the largest shortest vector d
is the global optimum. In a tetragonal crystal (edges a, a, c) nondiagonal
cells can beat all diagonal ones: for N = 2 exactly when c > a/2, and for
N = 2 p^2 q whenever 1/2 < q c/(p a) < sqrt(2).
Symbols: rows of H are supercell edges in units of the primitive edges;
a2, c2 are squared edges; V is the supercell volume; xi is the potential at a
unit point charge due to its images and a neutralizing background.
Lengths are in nm, except integer pm inside the exact search.
"""
import itertools
import math
import numpy as np
from scipy import constants as sc
from scipy.special import erfc


def normal_forms(N):
    forms = []
    for p in range(1, N + 1):
        if N % p:
            continue
        for s in range(1, N // p + 1):
            if (N // p) % s:
                continue
            u = N // p // s
            for q, r, t in itertools.product(range(s), range(u), range(u)):
                forms.append([[p, q, r], [0, s, t], [0, 0, u]])
    return np.array(forms, dtype=np.int64)


def primitive_vectors(N, a2, c2, stretch=1.0):
    """Nonzero lattice vectors inside the sphere-packing radius, by length."""
    volume = N * a2 * math.sqrt(c2)
    r2 = stretch**2 * (6 * volume / math.pi) ** (2 / 3)
    na, nc = int(math.sqrt(r2 / a2)) + 1, int(math.sqrt(r2 / c2)) + 1
    grid = np.mgrid[-na:na + 1, -na:na + 1, -nc:nc + 1].reshape(3, -1).T
    length2 = (grid[:, 0]**2 + grid[:, 1]**2) * a2 + grid[:, 2]**2 * c2
    keep = (length2 > 0) & (length2 <= r2 * (1 + 1e-10))
    grid, length2 = grid[keep], length2[keep]
    order = np.argsort(length2, kind="stable")
    return grid[order], length2[order]


def contains(H, M):
    """Membership table: does superlattice H[k] contain vector M[l]?"""
    def entry(i, j):
        return H[:, i, j][:, None]
    n1, rest1 = np.divmod(M[:, 0][None, :], entry(0, 0))
    n2, rest2 = np.divmod(M[:, 1][None, :] - n1 * entry(0, 1), entry(1, 1))
    rest3 = (M[:, 2][None, :] - n1 * entry(0, 2) - n2 * entry(1, 2)) % entry(2, 2)
    return (rest1 == 0) & (rest2 == 0) & (rest3 == 0)


def shortest(H, N, a2, c2):
    """Squared shortest image distance and number of images at it."""
    M, length2 = primitive_vectors(N, a2, c2)
    member = contains(H, M)
    assert member.any(axis=1).all()
    d2 = length2[member.argmax(axis=1)]
    same = np.isclose(length2[None, :], d2[:, None], rtol=1e-10, atol=0)
    return d2, (member & same).sum(axis=1)


def is_diagonal(H):
    return (H[:, 0, 1] == 0) & (H[:, 0, 2] == 0) & (H[:, 1, 2] == 0)


def kept_operations(h):
    """How many of the 16 tetragonal point operations preserve the lattice."""
    total = 0
    for signs in itertools.product((1, -1), repeat=3):
        for perm in ((0, 1, 2), (1, 0, 2)):
            W = np.diag(signs)[:, list(perm)]
            total += bool(contains(h[None], h @ W).all())
    return total


def choose(H, d2, count, allowed):
    top = d2[allowed].max()
    tied = np.flatnonzero(allowed & (d2 == top))
    tied = tied[count[tied] == count[tied].min()]
    return max(tied, key=lambda k: kept_operations(H[k]))


def brute_shortest(B):
    """Shortest vector from combinations of the edges, rigorous range."""
    reach = np.linalg.norm(B, axis=1).min()
    lim = np.floor(reach * np.linalg.norm(np.linalg.inv(B), axis=0) + 1e-9)
    axes = [np.arange(-int(x), int(x) + 1) for x in lim]
    n = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    n = n[(n != 0).any(axis=1)]
    return np.linalg.norm(n @ B, axis=1).min()


def reduced_edges(h, N, a2, c2):
    M, _ = primitive_vectors(N, a2, c2, stretch=2.0)
    M = M[contains(h[None], M)[0]]
    v1 = M[0]
    v2 = next(v for v in M if np.cross(v1, v).any())
    v3 = next(v for v in M if np.dot(np.cross(v1, v2), v) != 0)
    E = np.array([v1, v2, v3])
    assert abs(round(np.linalg.det(E))) == N
    return E


BOX = np.mgrid[-7:8, -7:8, -7:8].reshape(3, -1).T
BOX = BOX[(BOX != 0).any(axis=1)]


def image_potential(B, split=1.0):
    """Ewald potential xi for lattice rows B (a reduced basis)."""
    volume = abs(np.linalg.det(B))
    eta = split * math.sqrt(math.pi) / volume ** (1 / 3)
    R = np.linalg.norm(BOX @ B, axis=1)
    G2 = ((BOX @ (2 * math.pi * np.linalg.inv(B).T))**2).sum(axis=1)
    return ((erfc(eta * R) / R).sum()
            + 4 * math.pi / volume * (np.exp(-G2 / (4 * eta**2)) / G2).sum()
            - 2 * eta / math.sqrt(math.pi) - math.pi / (eta**2 * volume))


# --- Test: normal forms against all subgroups found by brute force ---
def span_masks(generators, N):
    coeff = np.array(list(itertools.product(range(N), repeat=3)))
    points = (coeff @ generators) % N
    index = (points[..., 0] * N + points[..., 1]) * N + points[..., 2]
    bits = np.left_shift(np.uint64(1), index.astype(np.uint64))
    return np.bitwise_or.reduce(bits, axis=1)


subgroup_counts = {}
for N in (2, 3, 4):
    elements = np.array(list(itertools.product(range(N), repeat=3)))
    pairs = np.array(list(itertools.product(elements, repeat=2)))
    found = set()
    for g in elements:
        first = np.broadcast_to(g, (len(pairs), 1, 3))
        gens = np.concatenate([first, pairs], axis=1)
        found |= set(np.unique(span_masks(gens, N)).tolist())
    found = {m for m in found if bin(m).count("1") == N * N}
    listed = span_masks(normal_forms(N), N).tolist()
    assert len(set(listed)) == len(listed) and set(listed) == found
    subgroup_counts[N] = len(found)

# --- Test: N = 2 theorem, over c/a on both sides of 1/2 ---
H2 = normal_forms(2)
for c in (20, 35, 49, 50, 51, 65, 100, 141, 142, 200, 300):
    d2, _ = shortest(H2, 2, 100**2, c**2)
    diag = is_diagonal(H2)
    assert d2[diag].max() == min(100, 2 * c)**2
    assert d2.max() == min(2 * 100**2, 100**2 + c**2, 4 * c**2)
    assert (d2[~diag].max() > d2[diag].max()) == (c > 50)

# --- Test: even-parity blocks beat all diagonal cells for any c/a ---
block_cases = []
for c in (20, 45, 65, 100, 150, 300):
    sizes = [(2 * p * p * q, p, q) for p in range(1, 6) for q in range(1, 9)
             if 0.5 < q * c / (p * 100) < math.sqrt(2)]
    N, p, q = min(sizes)
    block = np.array([[p, 0, q], [0, p, q], [0, 0, 2 * q]])
    e2, f2 = (100 * p)**2, (c * q)**2
    formula = min(2 * e2, e2 + f2, 4 * f2)
    assert math.isclose(brute_shortest(block * np.array([100., 100., c])),
                        math.sqrt(formula), rel_tol=1e-10)
    H = normal_forms(N)
    d2, _ = shortest(H, N, 100**2, c**2)
    assert formula > d2[is_diagonal(H)].max()
    block_cases.append((c / 100, p, q, N))

# --- Example: rutile TiO2, rough lattice parameters ---
a_pm, c_pm, atoms = 460, 300, 6
a2, c2 = a_pm**2, c_pm**2
A = np.diag([a_pm, a_pm, c_pm]) / 1000.0
cell_volume = np.linalg.det(A)
target = 1.2
rows, no_gain, reach_diag, reach_any = {}, [], None, None
for N in range(1, 37):
    H = normal_forms(N)
    d2, count = shortest(H, N, a2, c2)
    diag = is_diagonal(H)
    d_diag, d_best = math.sqrt(d2[diag].max()) / 1e3, math.sqrt(d2.max()) / 1e3
    edge = (N * cell_volume) ** (1 / 3)
    assert d_diag <= edge * (1 + 1e-12)
    rows[N] = (len(H), edge, d_diag, d_best)
    if N > 1 and d2.max() == d2[diag].max():
        no_gain.append(N)
    if reach_diag is None and d_diag >= target - 1e-12:
        reach_diag = N
    if reach_any is None and d_best >= target - 1e-12:
        reach_any = N
    if N == 12:
        direct = np.array([brute_shortest(h @ A) for h in H])
        assert np.allclose(direct, np.sqrt(d2) / 1e3, rtol=1e-10)
    if N == 24:
        H24, d24, count24, diag24 = H, d2, count, diag

N = 24
k_best = choose(H24, d24, count24, np.ones(len(H24), bool))
k_diag = choose(H24, d24, count24, diag24)
best, plain = H24[k_best], H24[k_diag]
for k in (k_best, k_diag):
    assert math.isclose(brute_shortest(H24[k] @ A), math.sqrt(d24[k]) / 1e3,
                        rel_tol=1e-10)
assert rows[N][3] > rows[N][1] >= rows[N][2]

# --- Test: random integer matrices cannot beat the optimum ---
rng = np.random.default_rng(7)
trial = rng.integers(-3, 4, size=(60000, 3, 3))
trial = trial[np.rint(np.abs(np.linalg.det(trial))) == N][:500]
assert len(trial) > 100
random_best = max(brute_shortest(T @ A) for T in trial)
assert random_best <= rows[N][3] * (1 + 1e-10)

# --- Test: Ewald potential against a direct rock-salt sum ---
fcc = np.array([[1., 1., 0.], [1., 0., 1.], [0., 1., 1.]])
xi_sc, xi_fcc = image_potential(np.eye(3)), image_potential(fcc)
m = 14
g = np.mgrid[-m:m + 1, -m:m + 1, -m:m + 1].reshape(3, -1).T
g = g[(g != 0).any(axis=1)]
weight = 0.5 ** (np.abs(g) == m).sum(axis=1)
sign = 1 - 2 * (g.sum(axis=1) % 2)
rock_salt = (weight * sign / np.linalg.norm(g, axis=1)).sum()
assert abs(2 * xi_fcc - xi_sc - rock_salt) < 1e-3  # finite direct sum
shape_sc, shape_fcc = xi_sc, xi_fcc * 2 ** (1 / 3)
assert shape_fcc < shape_sc < 0

# --- Test: potential of a unit charge in an anisotropic dielectric ---
eps_static, eps_electronic = np.array([90., 90., 170.]), np.array([7., 7., 8.])


def point_potential(x, eps):
    return 1 / math.sqrt(np.prod(eps) * np.sum(x * x / eps))


mu, w = np.polynomial.legendre.leggauss(40)
flux, step = 0.0, 1e-4
for z, wz in zip(mu, w):
    x = np.array([math.sqrt(1 - z * z), 0.0, z])
    grad = np.array([(point_potential(x + step * e, eps_static)
                      - point_potential(x - step * e, eps_static)) / (2 * step)
                     for e in np.eye(3)])
    flux -= 2 * math.pi * wz * np.dot(x, eps_static * grad)
assert abs(flux / (4 * math.pi) - 1) < 1e-5  # finite-difference error

# --- Effects outside the geometric criterion ---
coulomb = sc.e / (4 * math.pi * sc.epsilon_0) * 1e9  # eV nm
charge = 2
E_best, E_plain = (reduced_edges(h, N, a2, c2) for h in (best, plain))


def image_energy(E, eps):
    B = E @ A / np.sqrt(eps)
    xi = image_potential(B)
    assert math.isclose(xi, image_potential(B, 1.2), rel_tol=1e-7)
    return charge**2 * coulomb * xi / (2 * math.sqrt(np.prod(eps)))


depth = 1.0
decay = sc.hbar / math.sqrt(2 * sc.m_e * depth * sc.e) * 1e9


def overlap_sum(E):
    return np.exp(-np.linalg.norm(BOX @ E @ A, axis=1) / decay).sum()


S_best, S_plain = overlap_sum(E_best), overlap_sum(E_plain)
assert S_best < S_plain


def relative_quality(a2x, c2x):
    d2, _ = shortest(H24, N, a2x, c2x)
    return math.sqrt(d2[k_best] / d2.max()), math.sqrt(d2[k_best] / d2[diag24].max())


unit = np.prod(eps_static) ** (1 / 3)
q_eps = relative_quality(a2 * unit / eps_static[0], c2 * unit / eps_static[2])
q_low = relative_quality(a2, c2 * 0.98**2)
q_high = relative_quality(a2, c2 * 1.02**2)


def show(M):
    return " ".join("(" + ",".join(str(int(x)) for x in row) + ")" for row in M)


print("superlattices found by brute force, N=2,3,4:", *subgroup_counts.values())
for ratio, p, q, size in block_cases:
    print(f"c/a={ratio:.2f}: winning blocks p={p} q={q}, N={size}")
print(f"rutile, rough: a={A[0, 0]:.2f} nm, c={A[2, 2]:.2f} nm, c/a={c_pm / a_pm:.3f}")
print(f"primitive volume {cell_volume:.5f} nm^3, atoms per cell {atoms}")
d2, _ = shortest(H2, 2, a2, c2)
print(f"N=2: diagonal d={math.sqrt(d2[is_diagonal(H2)].max()) / 1e3:.3f} nm,"
      f" best d={math.sqrt(d2.max()) / 1e3:.3f} nm")
print("N, atoms, forms, V^(1/3), diagonal d, best d (nm), ratio")
for n in (8, 12, 16, 24, 32, 36):
    f, edge, dd, db = rows[n]
    print(f"{n:3d} {n * atoms:4d} {f:5d} {edge:.3f} {dd:.3f} {db:.3f} {db / dd:.3f}")
print("sizes N=2..36 with a strict gain:", 35 - len(no_gain))
print("sizes N=2..36 without gain:", *(no_gain or ["none"]))
print(f"smallest N with d >= {target} nm: diagonal {reach_diag}, any {reach_any}")
print(f"atoms for that: diagonal {reach_diag * atoms}, any {reach_any * atoms}")
print("N=24 supercell volume:", f"{N * cell_volume:.4f} nm^3")
print("N=24 sphere-packing bound on d:",
      f"{(6 * N * cell_volume / math.pi) ** (1 / 3):.3f} nm")
print("N=24 primitive vectors tested:", len(primitive_vectors(N, a2, c2)[0]))
print("N=24 forms sharing the maximum d:", int((d24 == d24.max()).sum()))
for name, k, E in (("best", k_best, E_best), ("diagonal", k_diag, E_plain)):
    print(f"{name} H rows:", show(H24[k]))
    print(f"{name} short edges:", show(E))
    print(f"{name} edge lengths (nm):",
          *(f"{x:.3f}" for x in np.linalg.norm(E @ A, axis=1)))
    print(f"{name}: nearest images {count24[k]},"
          f" point operations kept {kept_operations(H24[k])} of 16")
print(f"random matrices tried {len(trial)}, their best d {random_best:.3f} nm")
print(f"xi*V^(1/3): simple cubic {shape_sc:.4f}, face-centred {shape_fcc:.4f}")
print(f"rock-salt potential: Ewald {2 * xi_fcc - xi_sc:.5f}, direct {rock_salt:.5f}")
for name, eps in (("static", eps_static), ("electronic", eps_electronic)):
    print(f"{name} permittivity, rough: {eps[0]:.0f} across c, {eps[2]:.0f} along c")
    print(f"  image energy, charge +{charge}: best {image_energy(E_best, eps):.4f} eV,"
          f" diagonal {image_energy(E_plain, eps):.4f} eV")
print(f"static dielectric metric: d/optimum {q_eps[0]:.3f}, d/diagonal {q_eps[1]:.3f}")
print(f"c lowered 2 %: d/optimum {q_low[0]:.3f}, d/diagonal {q_low[1]:.3f}")
print(f"c raised 2 %: d/optimum {q_high[0]:.3f}, d/diagonal {q_high[1]:.3f}")
print(f"decay length for depth {depth:.1f} eV: {decay:.4f} nm")
print(f"overlap sum: best {S_best:.5f}, diagonal {S_plain:.5f},"
      f" ratio {S_plain / S_best:.2f}")
print("verified")
```

Printed output:

```
superlattices found by brute force, N=2,3,4: 7 13 35
c/a=0.20: winning blocks p=1 q=3, N=6
c/a=0.45: winning blocks p=1 q=2, N=4
c/a=0.65: winning blocks p=1 q=1, N=2
c/a=1.00: winning blocks p=1 q=1, N=2
c/a=1.50: winning blocks p=2 q=1, N=8
c/a=3.00: winning blocks p=3 q=1, N=18
rutile, rough: a=0.46 nm, c=0.30 nm, c/a=0.652
primitive volume 0.06348 nm^3, atoms per cell 6
N=2: diagonal d=0.460 nm, best d=0.549 nm
N, atoms, forms, V^(1/3), diagonal d, best d (nm), ratio
  8   48   155 0.798 0.600 0.885 1.475
 12   72   455 0.913 0.900 0.920 1.022
 16   96   651 1.005 0.920 1.098 1.194
 24  144  2015 1.151 0.920 1.287 1.399
 32  192  2667 1.266 0.920 1.367 1.486
 36  216  4550 1.317 1.200 1.367 1.139
sizes N=2..36 with a strict gain: 35
sizes N=2..36 without gain: none
smallest N with d >= 1.2 nm: diagonal 36, any 24
atoms for that: diagonal 216, any 144
N=24 supercell volume: 1.5235 nm^3
N=24 sphere-packing bound on d: 1.428 nm
N=24 primitive vectors tested: 188
N=24 forms sharing the maximum d: 1
best H rows: (2,0,3) (0,2,3) (0,0,6)
best short edges: (-2,0,-3) (-2,0,3) (0,-2,-3)
best edge lengths (nm): 1.287 1.287 1.287
best: nearest images 8, point operations kept 16 of 16
diagonal H rows: (2,0,0) (0,3,0) (0,0,4)
diagonal short edges: (-2,0,0) (0,0,-4) (0,-3,0)
diagonal edge lengths (nm): 0.920 1.200 1.380
diagonal: nearest images 2, point operations kept 8 of 16
random matrices tried 500, their best d 1.191 nm
xi*V^(1/3): simple cubic -2.8373, face-centred -2.8883
rock-salt potential: Ewald -1.74756, direct -1.74757
static permittivity, rough: 90 across c, 170 along c
  image energy, charge +2: best -0.0650 eV, diagonal -0.0594 eV
electronic permittivity, rough: 7 across c, 8 along c
  image energy, charge +2: best -0.9877 eV, diagonal -0.9281 eV
static dielectric metric: d/optimum 1.000, d/diagonal 1.227
c lowered 2 %: d/optimum 1.000, d/diagonal 1.385
c raised 2 %: d/optimum 1.000, d/diagonal 1.413
decay length for depth 1.0 eV: 0.1952 nm
overlap sum: best 0.01685, diagonal 0.02732, ratio 1.62
verified
```
